\section*{The Brus coefficient for a ZnO nanocrystal with uniform screening}

\section{Definitions and conventions}

An electron and a hole share a spherical nanocrystal of radius $R$. Each has one isotropic parabolic band, with effective masses $m_e$ and $m_h$, and each meets an infinitely high wall at $r=R$. The same relative permittivity $\varepsilon$ holds inside and outside, which is the meaning of uniform screening here. Electron-hole exchange is omitted. With $e>0$, the Hamiltonian measured from the bulk gap $E_g$ is
\begin{equation}
H=-\frac{\hbar^2}{2m_e}\nabla_e^2-\frac{\hbar^2}{2m_h}\nabla_h^2
-\frac{e^2}{4\pi\varepsilon_0\varepsilon\,|\mathbf r_e-\mathbf r_h|}.
\end{equation}
Lengths in units of $R$ are written $x=r/R$, and the Coulomb unit is
\begin{equation}
C=\frac{e^2}{4\pi\varepsilon_0\varepsilon R}.
\end{equation}
The first-order energy of the attraction is written $E_C=-A\,C$, which defines the dimensionless number $A$. The result to be derived is
\begin{equation}
A=2-\frac{\mathrm{Si}(2\pi)}{\pi}+\frac{\mathrm{Si}(4\pi)}{2\pi}\approx1.786,
\qquad \mathrm{Si}(z)=\int_0^z\frac{\sin t}{t}\,dt .
\label{result}
\end{equation}
This number belongs to the hard sphere, not to ZnO. At first order the material enters the attraction through $\varepsilon$ alone.

\subsection*{The unperturbed ground state}

Without the attraction the two particles are independent. For angular momentum $l$ the radial function $u(x)$, defined by $\psi=u(x)Y_{lm}/x$ up to a constant, obeys
\begin{equation}
-u''+\frac{l(l+1)}{x^2}u=k^2u,\qquad u(0)=u(1)=0,\qquad E=\frac{\hbar^2k^2}{2mR^2}.
\end{equation}
The centrifugal term is positive, so the lowest level has $l=0$. Then $u\propto\sin kx$, and the wall requires $k=\pi$ for the lowest state. Since $\int_0^1\sin^2\pi x\,dx=\tfrac12$, the normalized function and its radial density are
\begin{equation}
u=\sqrt2\,\sin\pi x,\qquad \rho(x)=u^2=1-\cos2\pi x .
\end{equation}
The mass sets the energy $\hbar^2\pi^2/(2mR^2)$ but is absent from $\rho$. Electron and hole therefore have identical probability clouds. The probability of finding either within $x$ is
\begin{equation}
Q(x)=\int_0^x\rho\,dx'=x-\frac{\sin2\pi x}{2\pi},\qquad Q(1)=1.
\label{Q}
\end{equation}

\section{First derivation: averaging over pairs of points}

First-order perturbation theory takes the expectation value of the attraction in the product of the two ground states. Hence $A=\langle1/x_{12}\rangle$, where $x_{12}$ is the distance between two points drawn independently from the cloud.

Fix the radii $x_1,x_2$ and let $c$ be the cosine of the angle between the two directions. Both states are isotropic, so $c$ is uniformly distributed on $[-1,1]$. Put $w^2=x_1^2+x_2^2-2x_1x_2c$, which gives $w\,dw=-x_1x_2\,dc$. The average is
\begin{align}
\frac12\int_{-1}^{1}\frac{dc}{w}
&=\frac1{2x_1x_2}\int_{|x_1-x_2|}^{x_1+x_2}dw\nonumber\\
&=\frac{\min(x_1,x_2)}{x_1x_2}=\frac1{\max(x_1,x_2)} .
\end{align}
The minus sign in $w\,dw$ was absorbed by exchanging the limits, and the length of the interval is $2\min(x_1,x_2)$.

The remaining double integral splits into the regions $x_2<x_1$ and $x_1<x_2$. They contribute equally because the two densities are equal:
\begin{equation}
A=2\int_0^1dx_1\,\frac{\rho(x_1)}{x_1}\int_0^{x_1}\rho(x_2)\,dx_2
=2\int_0^1\frac{\rho\,Q}{x}\,dx .
\label{pairint}
\end{equation}
Inserting $\rho$ and $Q$ and multiplying out gives
\begin{align}
A&=2\int_0^1(1-\cos2\pi x)\left(1-\frac{\sin2\pi x}{2\pi x}\right)dx\nonumber\\
&=2\int_0^1\left[1-\cos2\pi x-\frac{\sin2\pi x}{2\pi x}
+\frac{\sin2\pi x\cos2\pi x}{2\pi x}\right]dx .
\end{align}
The four terms are integrated in turn. The first gives $1$. The second gives $0$, being a full period of the cosine. In the third, $t=2\pi x$ gives $-\mathrm{Si}(2\pi)/(2\pi)$. In the fourth, $\sin a\cos a=\tfrac12\sin2a$ and $t=4\pi x$ give
\begin{equation}
\int_0^1\frac{\sin4\pi x}{4\pi x}\,dx=\frac{\mathrm{Si}(4\pi)}{4\pi}.
\end{equation}
Multiplying the sum by $2$ yields Eq.~\eqref{result}.

\section{Second derivation: the overlap of two electric fields}

In a product state the first-order energy equals the classical mutual energy of two charge clouds, one of total charge $-e$ and one of total charge $+e$. Let $\sigma_e$ be the electron's charge density, $\mathbf D_e$ its displacement field, and $\phi_h$ and $\mathbf E_h=-\nabla\phi_h$ the potential and field of the hole. With $\sigma_e=\nabla\cdot\mathbf D_e$, integration by parts gives
\begin{equation}
E_C=\int\sigma_e\phi_h\,dV=\int(\nabla\cdot\mathbf D_e)\phi_h\,dV
=\int\mathbf D_e\cdot\mathbf E_h\,dV .
\label{overlap}
\end{equation}
The surface term vanishes: at large $r$ the product $D_e\phi_h$ falls as $r^{-3}$ while the area grows as $r^2$.

Gauss's law gives both fields without any pair integral:
\begin{equation}
D_e=-\frac{eQ}{4\pi r^2},\qquad E_h=+\frac{eQ}{4\pi\varepsilon_0\varepsilon r^2}.
\end{equation}
With $dV=4\pi r^2dr$ and $r=Rx$, the overlap becomes
\begin{equation}
E_C=-\frac{e^2}{4\pi\varepsilon_0\varepsilon}\int_0^\infty\frac{Q^2}{r^2}\,dr
=-C\int_0^\infty\frac{Q^2}{x^2}\,dx .
\end{equation}
Outside the sphere $Q=1$, and $\int_1^\infty dx/x^2=1$. Therefore
\begin{equation}
A=1+\int_0^1\frac{Q^2}{x^2}\,dx .
\label{fieldint}
\end{equation}
Squaring Eq.~\eqref{Q} and dividing by $x^2$,
\begin{equation}
\int_0^1\frac{Q^2}{x^2}dx=1-\frac{\mathrm{Si}(2\pi)}{\pi}
+\frac1{4\pi^2}\int_0^1\frac{\sin^22\pi x}{x^2}\,dx .
\end{equation}
The last integral is done by parts, using $1/x^2=-(1/x)'$ and $(\sin^22\pi x)'=2\pi\sin4\pi x$:
\begin{align}
\int_0^1\frac{\sin^22\pi x}{x^2}dx
&=\left[-\frac{\sin^22\pi x}{x}\right]_0^1+2\pi\int_0^1\frac{\sin4\pi x}{x}dx\nonumber\\
&=2\pi\,\mathrm{Si}(4\pi).
\end{align}
The bracket vanishes at both ends, since near $x=0$ it is proportional to $x$. Division by $4\pi^2$ leaves $\mathrm{Si}(4\pi)/(2\pi)$, and Eq.~\eqref{fieldint} again becomes Eq.~\eqref{result}.

With $\mathrm{Si}(2\pi)=1.418152$ and $\mathrm{Si}(4\pi)=1.492161$,
\begin{equation}
A=2-0.45141+0.23748=1.78607 .
\end{equation}
As a check on the definition, averaging $1/x_{12}$ over random pairs of points drawn from the cloud in three dimensions gave $1.7873\pm0.0016$.

The field form also shows how the number splits. The region outside the crystal contributes $1$, and the inside contributes $0.786$. For a uniformly filled sphere $Q=x^3$, and Eq.~\eqref{fieldint} gives $1+\int_0^1x^4dx=6/5$. The quantum cloud is drawn towards the centre, so its inner field is stronger and its coefficient larger.

\section{What each derivation assumes}

Both derivations use the product of ground states, and both use spherical clouds. The first also uses the interaction $1/x_{12}$ between any two points, which requires a uniform permittivity. The factor $2$ in Eq.~\eqref{pairint} requires equal clouds. For unequal clouds the two regions must be kept apart, giving $\int(\rho_eQ_h+\rho_hQ_e)\,dx/x$.

The second derivation needs only Gauss's law for each cloud. Unequal clouds merely replace $Q^2$ by $Q_eQ_h$. A permittivity that depends on radius is also allowed, because the displacement of a spherical cloud is still fixed by its enclosed charge. If the outside has permittivity $\varepsilon_o$, the mutual energy follows at once:
\begin{equation}
E_{\rm mut}=-\frac{e^2}{4\pi\varepsilon_0R}
\left[\frac{A-1}{\varepsilon}+\frac1{\varepsilon_o}\right].
\label{mutual}
\end{equation}
This is not the whole change, since each carrier now also interacts with the polarization it induces at the surface. For a unit source at reduced radius $s$, the $l$th part of the potential is $s^l/(\varepsilon x^{l+1})+b_lx^l$ between the source and the surface, and $c_l/x^{l+1}$ outside. Continuity of the potential and of the normal displacement at $x=1$ requires
\begin{align}
\frac{s^l}{\varepsilon}+b_l&=c_l,\\
-(l+1)s^l+\varepsilon l\,b_l&=-\varepsilon_o(l+1)c_l .
\end{align}
Eliminating $c_l$ gives $b_l=B_ls^l$ with
\begin{equation}
B_l=\frac{(l+1)(\varepsilon-\varepsilon_o)}
{\varepsilon\,[\varepsilon l+\varepsilon_o(l+1)]},\qquad
B_0=\frac1{\varepsilon_o}-\frac1\varepsilon .
\end{equation}
The self-energy of a carrier carries a factor $\tfrac12$, because the polarization is induced by that carrier itself. In units of $e^2/(4\pi\varepsilon_0R)$, the two monopole self-energies add up to $+B_0$. Equation~\eqref{mutual} differs from $-A/\varepsilon$ by $-B_0$. These cancel, as expected for a neutral pair. For $l\ge1$ the mutual terms average to zero over the isotropic clouds, but the self-energies survive:
\begin{equation}
\Delta E_{\rm pol}=\frac{e^2}{4\pi\varepsilon_0R}\sum_{l\ge1}B_l\langle x^{2l}\rangle .
\label{pol}
\end{equation}
The coefficient $1.786$ thus still multiplies $1/\varepsilon$ in the total energy when the permittivities differ, but a separate term must be added. It is positive when $\varepsilon>\varepsilon_o$.

\section{The pair energy and its range of validity}

With $1/\mu=1/m_e+1/m_h$, the first-order energy of the lowest pair is
\begin{equation}
E=E_g+\frac{\hbar^2\pi^2}{2\mu R^2}-A\,\frac{e^2}{4\pi\varepsilon_0\varepsilon R}.
\label{pair}
\end{equation}
Let $a_X=4\pi\varepsilon_0\varepsilon\hbar^2/(\mu e^2)$ be the bulk exciton radius and $E_X=\hbar^2/(2\mu a_X^2)$ its binding energy. Then $C=2E_Xa_X/R$, and
\begin{equation}
\frac{E-E_g}{E_X}=\pi^2\frac{a_X^2}{R^2}-2A\frac{a_X}{R}.
\label{scaled}
\end{equation}
The ratio of attraction to confinement is $2AR/(\pi^2a_X)$, which is small for small $R$. That is the regime of the expansion. The second-order term is a squared attraction, of order $R^{-2}$, divided by a level spacing, also of order $R^{-2}$. It is therefore independent of $R$.

At large $R$ the formula fails. Setting the derivative of Eq.~\eqref{scaled} to zero gives $R=\pi^2a_X/A\approx5.5\,a_X$, where the right side has its minimum $-A^2/\pi^2\approx-0.32$. The model's true ground energy must instead approach $-1$ in these units, the energy of a bound exciton in a large sphere. The uncorrelated product state cannot describe the pair staying close together while its centre of mass roams.

First order is also the expectation value of the full $H$ in the product state, so by the variational principle it lies at or above the model's ground energy. A better bound follows from multiplying the product state $\Phi_0$ by $f=e^{-\alpha x_{12}}$. For the gradient with respect to either particle,
\begin{equation}
|\nabla(\Phi_0f)|^2=\Phi_0^2|\nabla f|^2+\nabla\Phi_0\cdot\nabla(\Phi_0f^2).
\end{equation}
Integrating the last term by parts gives $-\int\Phi_0f^2\nabla^2\Phi_0$, because $\Phi_0$ vanishes at the wall. Summed over both particles, that term reproduces the confinement energy. Since $|\nabla f|^2=\alpha^2f^2/R^2$ for each particle,
\begin{equation}
E(\alpha)=E_g+\frac{\hbar^2(\pi^2+\alpha^2)}{2\mu R^2}
-C\,\frac{\langle f^2/x_{12}\rangle}{\langle f^2\rangle},
\label{trial}
\end{equation}
where the averages are taken in $\Phi_0$. Bringing the particles together costs the $\alpha^2$ term and gains attraction.

\section{A ZnO nanocrystal of radius 2 nm}

Take $R=2.0$ nm with rough typical ZnO values: $E_g=3.4$ eV, $m_e=0.28$ and $m_h=0.59$ free-electron masses, and static permittivity $\varepsilon=8.5$. With $\hbar^2/(2m_0)=0.0381$ eV\,nm$^2$, the confinement energies are
\begin{align}
\frac{\pi^2(0.0381)}{0.28\,(2.0)^2}&=0.336\ \text{eV (electron)},\\
\frac{\pi^2(0.0381)}{0.59\,(2.0)^2}&=0.159\ \text{eV (hole)}.
\end{align}
The Coulomb unit is $1.440/(8.5\times2.0)=0.0847$ eV, so
\begin{align}
E_C&=-1.786\times0.0847=-0.151\ \text{eV},\\
E&=3.4+0.336+0.159-0.151=3.74\ \text{eV},
\end{align}
which corresponds to a wavelength of about 330 nm. With the other parameters held fixed, $R=1.5$ nm gives an attraction of $-0.202$ eV and a pair energy of $4.08$ eV; $R=3.0$ nm gives $-0.101$ eV and $3.52$ eV.

Here $a_X=2.37$ nm, so $R/a_X=0.84$, and the attraction is $0.31$ of the confinement energy. Minimizing Eq.~\eqref{trial} gives $\alpha=0.48$ and lowers the energy by $10.15$ meV below first order. Diagonalizing $H$ in a finite set of products of sphere states with total angular momentum zero lowers it by $11.5$ meV. Both results are upper bounds to the model's ground energy, so the true lowering is at least $11.5$ meV. A smaller basis gave $11.3$ meV, so the last digit is not yet converged: products of sphere states describe the electron-hole cusp slowly. A basis that contains $x_{12}$ explicitly settles at $11.7$ meV. The computed lowering is about 8 per cent of the attraction, so with static screening first order appears serviceable at this radius, even though $R$ is close to $a_X$.

\subsection*{What a real nanocrystal changes}

The parameters are ordinary for ZnO, but several assumptions of the model are not. A warning sign is the bulk limit: with static screening these parameters give $E_X=36$ meV, well below the measured binding of roughly 60 meV, while purely electronic screening would give about 190 meV. The values of $a_X$ and $R/a_X$ above are therefore those of the model, not of the real exciton. The following estimates are separate and should not simply be added.

The wall is finite. Take a barrier of 4 eV for the electron with the free mass outside, and keep the hole's wall hard. Continuity of the wave function and of $(1/m)\,\partial\psi/\partial r$ then gives, for $u\propto\sin qx$ inside and $e^{-\kappa r}$ outside,
\begin{equation}
q\cot q=1-\frac{m_e}{m_0}(\kappa R+1).
\end{equation}
The electron level falls by 98 meV, although only 1 per cent of its probability lies outside. The new level is $0.336-0.098=0.238$ eV, so $q/\pi=\sqrt{0.238/0.336}=0.84$. The amplitude at the wall is no longer zero, and the cloud inside spreads outward. This lowers the coefficient from $1.786$ to $1.634$ and weakens the attraction by about 13 meV.

The surroundings may screen differently from ZnO. For an outer permittivity of $2.0$, Eq.~\eqref{pol} raises the pair energy by 43 meV.

Among the estimates given here, the choice of permittivity changes the energy most. With the electronic value, roughly $3.7$, the attraction becomes $-0.348$ eV, more than twice the static result. It is then $0.70$ of the confinement energy, and the second-order term, which is quadratic in the attraction, grows about fivefold. First order is much less accurate in that case: the model's ground energy lies about 73 meV below it, roughly a fifth of the attraction. The field picture shows why this choice is delicate. At fixed displacement, the relaxation of a slow lattice changes the energy by
\begin{equation}
-\frac1{2\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1\varepsilon\right)
\int|\mathbf D_e+\mathbf D_h|^2dV ,
\end{equation}
where $\varepsilon_\infty$ is the electronic permittivity. For identical clouds the total displacement is zero, so in this limit the lattice does not relax and the attraction keeps its electronic screening. The static formula describes the mutual part alone and leaves out each carrier's own lattice energy. A measured bulk gap already contains such energies for free carriers, so $-0.348$ eV cannot simply be placed on top of it. A quantitative calculation must treat both lattice contributions together.

The bands are not ideal. A two-band estimate, $E_e(1+E_e/E_g)=0.336$ eV, lowers the electron level by 28 meV; taking the nonparabolicity as $(1-m_e/m_0)^2/E_g$ in place of $1/E_g$ gives 16 meV, so only the order of magnitude is fixed. If both masses are 10 per cent larger along the crystal's $c$ axis, one third of each kinetic energy is divided by $1.1$, and the pair energy falls by 15 meV at first order. This is an illustration, not a bound: valence-band masses can differ much more with direction. A hole mass of $2.7$ along that axis, with the electron's excess kept at 10 per cent, would give about 52 meV in the same estimate, and the hole cloud would no longer be spherical. The hole's confinement energy is about four times a rough valence-band splitting of 40 meV, so a single hole band is a crude description.

Within the single-band model, temperature has little effect on the assumed state. Without the attraction, the next hole level of that model lies 167 meV higher, against $k_BT=26$ meV at 300 K; further valence bands can supply closer levels. With its threefold degeneracy, its population relative to the ground level is $3e^{-167/26}\approx0.005$. In a film of many nanocrystals, a 5 per cent spread in radius moves the pair energy by roughly 40 meV: up by 46 meV for the smaller crystals and down by 39 meV for the larger.

The hard-sphere coefficient is thus known far more precisely than the attraction in a real crystal. Equation~\eqref{pair} gives the trend with size under its stated assumptions; the finite wall and the lattice screening limit its use for predicting an absorption edge. Most of the values quoted here are also listed in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
Si(2 pi) = 1.418152, Si(4 pi) = 1.492161 (dimensionless)
A, closed form = 1.786073 (dimensionless)
A, radial quadrature = 1.786073 (dimensionless)
A, Fourier form factor = 1.786073 (dimensionless)
A, random pairs = 1.7873 +- 0.0016 (dimensionless)
Input radius R = 2.0 nm, gap = 3.4 eV
Input masses: electron 0.28, hole 0.59 (free masses)
Input static permittivity = 8.5 (relative)
Reduced mass = 0.1899 free masses
e^2/(4 pi eps0) = 1.43996 eV nm
hbar^2/(2 m0) = 0.038100 eV nm^2
Coulomb unit e^2/(4 pi eps0 eps R) = 0.08470 eV
Electron confinement = 0.3357 eV
Hole confinement = 0.1593 eV
First-order attraction = -0.1513 eV
Pair energy = 3.7438 eV
Pair wavelength = 331.2 nm
Bulk exciton radius = 2.369 nm, R/a_X = 0.844
Bulk exciton binding = 35.76 meV
Attraction / confinement = 0.3056 (dimensionless)
R = 1.5 nm: attraction -0.2017 eV, pair energy 4.0784 eV
R = 3.0 nm: attraction -0.1009 eV, pair energy 3.5192 eV
Second-order energy, finite basis = -10.23 meV
Beyond first order, l<=3, n<=5 = -11.26 meV
Beyond first order, l<=5, n<=6 = -11.53 meV
Beyond first order, trial state = -10.15 meV
Trial-state alpha = 0.480 (dimensionless, per R)
Input electron wall = 4.0 eV, free mass outside
Finite-wall shift of electron level = -98.2 meV
Electron probability outside = 0.99 percent
A with leaking electron = 1.6344 (dimensionless)
Input outer permittivity = 2.0 (relative)
Surface-polarization shift = 43.0 meV
Input electronic permittivity = 3.7 (relative)
Attraction with electronic screening = -0.3476 eV
Two-band nonparabolic shift, electron = -27.9 meV
Input c-axis mass excess = 10 percent
First-order mass-anisotropy shift = -15.0 meV
Input valence-band splitting = 40 meV
Hole confinement / splitting = 3.98 (dimensionless)
Hole 1s-1p step = 166.6 meV
kT at 300 K = 25.85 meV
Thermal 1p/1s hole population ratio = 0.00476 (dimensionless)
Shift for 5 percent radius spread = +-42.2 meV
\end{verbatim}
